# The Coulomb tail in global hybrids: Rydberg levels and anions: test program

```python
"""Tail of the potential felt by the highest occupied orbital of a global hybrid.

Result under test (atomic units): v_felt -> -(Q + a)/r, where Q is the net
charge and a is the exact-exchange fraction. Virtual orbitals feel -Q/r.
Tamm-Dancoff excitations of a neutral system form a Rydberg series with
binding energies a^2/(2 n_eff^2). A singly charged anion has tail +(1-a)/r.

Model: s-wave electrons in closed shells, external potential
-Z erf(r/sigma)/r, exchange = a*exact + (1-a)*local density, no correlation.
Virtual orbitals and excitations are restricted to s waves too, so the counts
of bound levels leave out p and higher waves.
Orbitals are u(r) = r*R(r), stored as c = u*sqrt(weight) on a radial grid.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.special import erf, eval_legendre

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
SIGMA = 0.1


def make_grid(order, scale, radius):
    """Mapped Legendre-Lobatto grid: r, weights, kinetic and Coulomb matrices."""
    k = np.arange(1, order - 1)
    off = np.sqrt(k * (k + 2.0) / ((2 * k + 1.0) * (2 * k + 3.0)))
    inner = eigh_tridiagonal(np.zeros(order - 1), off, eigvals_only=True)
    x = np.concatenate(([-1.0], inner, [1.0]))
    p = eval_legendre(order, x)
    quad = 2.0 / (order * (order + 1) * p**2)
    gap = x[:, None] - x[None, :]
    np.fill_diagonal(gap, 1.0)
    deriv = p[:, None] / (p[None, :] * gap)
    np.fill_diagonal(deriv, 0.0)
    deriv[0, 0] = -order * (order + 1) / 4.0
    deriv[-1, -1] = order * (order + 1) / 4.0
    beta = 2.0 * scale / radius
    r = scale * (1 + x) / (1 - x + beta)
    jac = scale * (2 + beta) / (1 - x + beta) ** 2
    w = (quad * jac)[1:-1]
    stiff = 0.5 * deriv.T @ ((quad / jac)[:, None] * deriv)
    kin = stiff[1:-1, 1:-1] / np.sqrt(np.outer(w, w))
    kin = 0.5 * (kin + kin.T)
    r = r[1:-1]
    # The Green function of -d^2/dr^2 gives the s-wave kernel 1/max(r, r').
    s = 1.0 / np.sqrt(np.diag(kin))
    green = 0.5 * np.linalg.inv(kin * np.outer(s, s)) * np.outer(s, s)
    coul = green / (np.outer(r, r) * np.sqrt(np.outer(w, w))) + 1.0 / radius
    return r, w, kin, 0.5 * (coul + coul.T)


def spin_density(grid, dens):
    r, w = grid[:2]
    return np.diag(dens) / (4 * np.pi * r**2 * w)


def local_potential(grid, charge, a, dens):
    r, _, _, coul = grid
    v_x = -np.cbrt(6 * spin_density(grid, dens) / np.pi)
    hartree = coul @ (2 * np.diag(dens))
    return -charge * erf(r / SIGMA) / r + hartree + (1 - a) * v_x


def solve(grid, charge, pairs, a, dens=None):
    """Self-consistent levels, orbitals and one-spin density matrix."""
    r, _, kin, coul = grid
    if dens is None:
        screen = 0.7 if pairs == 1 else (1 + (charge - 1) * np.exp(-r)) / charge
        start = kin + np.diag(-screen * charge * erf(r / SIGMA) / r)
        c = eigh(start)[1][:, :pairs]
        dens = c @ c.T
    focks, errors = [], []
    for step in range(300):
        fock = kin + np.diag(local_potential(grid, charge, a, dens))
        fock = fock - a * coul * dens
        error = fock @ dens - dens @ fock
        if step > 6 and np.max(np.abs(error)) < 1e-7:
            break
        focks = (focks + [fock])[-8:]
        errors = (errors + [error])[-8:]
        mixed = fock
        if step >= 6:
            flat = np.array([e.ravel() for e in errors])
            norm = np.linalg.norm(flat, axis=1)
            unit = flat / norm[:, None]
            gram = unit @ unit.T + 1e-10 * np.eye(len(norm))
            coef = np.linalg.solve(gram, 1 / norm) / norm
            coef = coef / coef.sum()
            mixed = sum(q * f for q, f in zip(coef, focks))
        c = eigh(mixed)[1][:, :pairs]
        new = c @ c.T
        dens = new if step >= 6 else 0.5 * (dens + new)
    else:
        raise AssertionError("self-consistency not reached")
    levels, orbitals = eigh(fock)
    occ = orbitals[:, :pairs]
    return levels, orbitals, occ @ occ.T


def tail_charge(grid, charge, pairs, a, sol, which):
    """-r times the potential felt by one orbital, from the operator's action."""
    r, _, _, coul = grid
    _, orb, dens = sol
    c = orb[:, which]
    k_c = -sum(orb[:, i] * (coul @ (orb[:, i] * c)) for i in range(pairs))
    return -r * (local_potential(grid, charge, a, dens) + a * k_c / c)


def excitation_bindings(grid, pairs, a, sol, singlet=False):
    """Tamm-Dancoff binding energies below the ionization threshold."""
    r, w, _, coul = grid
    levels, orb, dens = sol
    virt = orb[:, pairs:]
    n_spin = np.maximum(spin_density(grid, dens), 1e-200)
    kernel = -np.cbrt(6 / np.pi) / 3 * n_spin ** (-2.0 / 3.0)
    rows = []
    for i in range(pairs):
        row = []
        for j in range(pairs):
            pair = orb[:, i] * orb[:, j]
            pot = -a * (coul @ pair)
            pot = pot + (1 - a) * kernel * pair / (4 * np.pi * r**2 * w)
            block = virt.T @ (pot[:, None] * virt)
            if singlet:
                left = orb[:, i][:, None] * virt
                right = orb[:, j][:, None] * virt
                block = block + 2 * left.T @ coul @ right
            if i == j:
                block = block + np.diag(levels[pairs:] - levels[i])
            row.append(block)
        rows.append(row)
    omega = eigh(np.block(rows), eigvals_only=True)
    binding = -levels[pairs - 1] - omega
    return np.sort(binding[binding > 1e-7])[::-1]


def find_zero_level(evaluate, x, dx, limit):
    """Follow the self-consistent solution until its highest level reaches zero."""
    e_old, dens = evaluate(x, None)
    x_old, x = x, x + dx
    for _ in range(40):
        e, dens = evaluate(x, dens)
        if abs(e) < 1e-6:
            return x, dens
        move = -e * (x - x_old) / (e - e_old)
        x_old, e_old = x, e
        x += float(np.clip(move, -limit, limit))
    raise AssertionError("zero level not found")


# Pair potentials in three dimensions: p with itself, and s with p.
far = 40.0
node_r, wt_r = np.polynomial.legendre.leggauss(80)
node_t, wt_t = np.polynomial.legendre.leggauss(40)
rad = 12.5 * (node_r + 1)[:, None]
cos_t = node_t[None, :]
volume = 2 * np.pi * rad**2 * 12.5 * wt_r[:, None] * wt_t[None, :]
dist = np.sqrt(far**2 + rad**2 - 2 * far * rad * cos_t)
z = rad * cos_t
self_pot = np.sum(volume * z**2 * np.exp(-2 * rad) / np.pi / dist)
cross_pot = np.sum(volume * z * np.exp(-2 * rad) / np.pi / dist)
dipole = np.sum(volume * z**2 * np.exp(-2 * rad) / np.pi)
assert abs(far * self_pot - 1) < 0.003
assert abs(far**2 * cross_pot - dipole) < 1e-6

# Large grid, checked with the known self-repulsion 5/8 of exp(-r).
large = make_grid(240, 20.0, 1500.0)
small = make_grid(240, 20.0, 500.0)
test_c2 = 4 * large[0] ** 2 * np.exp(-2 * large[0]) * large[1]
repulsion = test_c2 @ large[3] @ test_c2
assert abs(repulsion - 5 / 8) < 1e-6

# Neutral system at three exchange fractions, and a cation.
solutions = {a: solve(large, 4.0, 2, a) for a in (0.0, 0.25, 1.0)}
at30 = np.argmin(np.abs(large[0] - 30))
tails = {}
for a, sol in solutions.items():
    tails[a] = tail_charge(large, 4.0, 2, a, sol, 1)
    assert sol[0][1] < 0
    assert abs(tails[a][at30] - a) < 3e-3
virtual_tail = tail_charge(large, 4.0, 2, 0.25, solutions[0.25], 2)[at30]
assert abs(virtual_tail) < 0.01
cation = solve(large, 5.0, 2, 0.25)
cation_tail = tail_charge(large, 5.0, 2, 0.25, cation, 1)[at30]
assert abs(cation_tail - 1.25) < 3e-3

# Rydberg series: its coefficient is recovered from the level spacing.
series = {a: excitation_bindings(large, 2, a, s) for a, s in solutions.items()}
singlet = excitation_bindings(large, 2, 0.25, solutions[0.25], True)


def fraction_from_spacing(binding):
    inverse = 1 / np.sqrt(2 * binding)
    return 1 / (inverse[7] - inverse[6])


recovered = {a: fraction_from_spacing(series[a]) for a in (0.25, 1.0)}
recovered_singlet = fraction_from_spacing(singlet)
for a in recovered:
    assert abs(recovered[a] / a - 1) < 0.02
assert abs(recovered_singlet / 0.25 - 1) < 0.02

deep, shallow = 0.004, 0.001
counts = {}
for a in (0.25, 1.0):
    counts[a] = [int(np.sum(series[a] > b)) for b in (deep, shallow)]
    expected_gain = a / np.sqrt(2 * shallow) - a / np.sqrt(2 * deep)
    assert abs(counts[a][1] - counts[a][0] - expected_gain) <= 1

# A finite set of levels ignores the box; a Rydberg series grows with it.
small_sol = {a: solve(small, 4.0, 2, a) for a in (0.0, 0.25)}
small_series = {a: excitation_bindings(small, 2, a, s)
                for a, s in small_sol.items()}
virtual_large = int(np.sum(solutions[0.25][0][2:] < -1e-7))
virtual_small = int(np.sum(small_sol[0.25][0][2:] < -1e-7))
assert virtual_large == virtual_small
assert len(series[0.0]) == len(small_series[0.0])
assert len(series[0.25]) > len(small_series[0.25])

# Anion: two electrons around unit charge.
box = make_grid(140, 5.0, 60.0)
wide_box = make_grid(160, 5.0, 120.0)


def anion(charge, a, dens, grid=box):
    sol = solve(grid, charge, 1, a, dens)
    return sol[0][0], sol[2]


level_full, dens_full = anion(1.0, 1.0, None)
anion_sol = solve(box, 1.0, 1, 0.9, dens_full)
at50 = np.argmin(np.abs(box[0] - 50))
anion_tail = tail_charge(box, 1.0, 1, 0.9, anion_sol, 0)[at50]
assert level_full < 0 and anion_sol[0][0] < 0
assert abs(anion_tail + 0.1) < 5e-3

a_c, dens_c = find_zero_level(lambda a, d: anion(1.0, a, d), 1.0, -0.05, 0.05)
above = anion(1.0, a_c + 0.02, dens_c)[0]
below = anion(1.0, a_c - 0.02, dens_c)[0]
assert 0.25 < a_c < 1 and above < 0 < below
a_c_wide, _ = find_zero_level(
    lambda a, d: anion(1.0, a, d, wide_box), 1.0, -0.05, 0.05)
assert abs(a_c_wide - a_c) < 1e-3

z_c, dens_z = find_zero_level(lambda q, d: anion(q, 0.25, d), 1.5, -0.1, 0.1)
z_above = anion(z_c + 0.02, 0.25, dens_z)[0]
z_below = anion(z_c - 0.01, 0.25, dens_z)[0]
assert z_c > 1 and z_above < 0 < z_below

print(f"smearing length sigma = {SIGMA:.1f} bohr")
print(f"p-p pair: r*potential at {far:.0f} bohr = {far * self_pot:.5f}")
print(f"s-p pair: r*potential at {far:.0f} bohr = {far * cross_pot:.5f}")
print("Neutral model: Z = 4, N = 4 (s waves only)")
for a, sol in solutions.items():
    print(f"a={a:.2f}: highest occupied level = {sol[0][1]:.5f} hartree")
for target in (5, 10, 20, 30):
    i = np.argmin(np.abs(large[0] - target))
    print(f"a=0.25, r={large[0][i]:.2f} bohr: -r*v_felt = {tails[0.25][i]:.4f}")
for a in (0.0, 1.0):
    print(f"a={a:.2f}, r={large[0][at30]:.2f} bohr: -r*v_felt = {tails[a][at30]:.4f}")
print(f"virtual orbital, a=0.25, same r: -r*v_felt = {virtual_tail:.4f}")
print(f"cation Z=5, a=0.25, same r: -r*v_felt = {cation_tail:.4f}")
threshold = -solutions[0.25][0][1]
print(f"a=0.25 ionization threshold = {threshold:.5f} hartree")
print(f"a=0.25 ionization threshold = {threshold * HARTREE_EV:.3f} eV")
for k in range(5):
    b = series[0.25][k]
    print(f"triplet {k + 1}: binding {b:.6f} hartree, n_eff {0.25 / np.sqrt(2 * b):.3f}")
print(f"a from triplet spacing, a=0.25: {recovered[0.25]:.4f}")
print(f"a from singlet spacing, a=0.25: {recovered_singlet:.4f}")
print(f"a from triplet spacing, a=1.00: {recovered[1.0]:.4f}")
for a in (0.25, 1.0):
    print(f"a={a:.2f}: Rydberg constant a^2/2 = {a**2 / 2:.5f} hartree")
    print(f"a={a:.2f}: Rydberg constant = {a**2 / 2 * HARTREE_EV:.3f} eV")
    print(f"a={a:.2f}: triplets bound by > {deep:.3f} hartree: {counts[a][0]}")
    print(f"a={a:.2f}: triplets bound by > {shallow:.3f} hartree: {counts[a][1]}")
print(f"bound virtuals, a=0.25, box 500/1500 bohr: {virtual_small}/{virtual_large}")
for a in (0.0, 0.25):
    print(f"bound triplets, a={a:.2f}, box 500/1500 bohr: "
          f"{len(small_series[a])}/{len(series[a])}")
print("Anion model: Z = 1, N = 2")
print(f"a=1.00: highest level = {level_full:.5f} hartree")
print(f"a=1.00: highest level = {level_full * HARTREE_EV:.3f} eV")
print(f"a=0.90: highest level = {anion_sol[0][0]:.5f} hartree")
print(f"a=0.90, r={box[0][at50]:.2f} bohr: -r*v_felt = {anion_tail:.4f}")
print(f"threshold fraction a_c = {a_c:.4f}")
print(f"level at a_c+0.02 = {above:.5f} hartree")
print(f"level at a_c-0.02 = {below:.5f} hartree")
print(f"a=0.25: nuclear charge for zero level = {z_c:.4f} e")
print("all assertions hold")
```

Running it gives:

```
smearing length sigma = 0.1 bohr
p-p pair: r*potential at 40 bohr = 1.00188
s-p pair: r*potential at 40 bohr = 0.02500
Neutral model: Z = 4, N = 4 (s waves only)
a=0.00: highest occupied level = -0.15996 hartree
a=0.25: highest occupied level = -0.19242 hartree
a=1.00: highest occupied level = -0.29085 hartree
a=0.25, r=4.96 bohr: -r*v_felt = 0.5397
a=0.25, r=10.08 bohr: -r*v_felt = 0.3049
a=0.25, r=19.99 bohr: -r*v_felt = 0.2514
a=0.25, r=30.26 bohr: -r*v_felt = 0.2500
a=0.00, r=30.26 bohr: -r*v_felt = 0.0001
a=1.00, r=30.26 bohr: -r*v_felt = 1.0000
virtual orbital, a=0.25, same r: -r*v_felt = 0.0000
cation Z=5, a=0.25, same r: -r*v_felt = 1.2500
a=0.25 ionization threshold = 0.19242 hartree
a=0.25 ionization threshold = 5.236 eV
triplet 1: binding 0.024829 hartree, n_eff 1.122
triplet 2: binding 0.006154 hartree, n_eff 2.253
triplet 3: binding 0.002924 hartree, n_eff 3.269
triplet 4: binding 0.001710 hartree, n_eff 4.275
triplet 5: binding 0.001122 hartree, n_eff 5.278
a from triplet spacing, a=0.25: 0.2499
a from singlet spacing, a=0.25: 0.2499
a from triplet spacing, a=1.00: 0.9992
a=0.25: Rydberg constant a^2/2 = 0.03125 hartree
a=0.25: Rydberg constant = 0.850 eV
a=0.25: triplets bound by > 0.004 hartree: 2
a=0.25: triplets bound by > 0.001 hartree: 5
a=1.00: Rydberg constant a^2/2 = 0.50000 hartree
a=1.00: Rydberg constant = 13.606 eV
a=1.00: triplets bound by > 0.004 hartree: 9
a=1.00: triplets bound by > 0.001 hartree: 21
bound virtuals, a=0.25, box 500/1500 bohr: 0/0
bound triplets, a=0.00, box 500/1500 bohr: 1/1
bound triplets, a=0.25, box 500/1500 bohr: 9/16
Anion model: Z = 1, N = 2
a=1.00: highest level = -0.04533 hartree
a=1.00: highest level = -1.233 eV
a=0.90: highest level = -0.03163 hartree
a=0.90, r=49.68 bohr: -r*v_felt = -0.1000
threshold fraction a_c = 0.6488
level at a_c+0.02 = -0.00233 hartree
level at a_c-0.02 = 0.00229 hartree
a=0.25: nuclear charge for zero level = 1.1917 e
all assertions hold
```
